The V and X intermediates for the linear correlation factor

1. Premises and definitions

I use atomic units and real, orthonormal spatial orbitals. The position vectors of two electrons are r₁ and r₂, and r₁₂ = |r₁ − r₂|. The orbital basis is finite, with labels p, q. It consists of occupied orbitals, among them i and j, and virtual orbitals. The labels k, l, m, n mark the basis orbitals that are multiplied by the correlation factor f = r₁₂. I assume that every orbital has a finite ⟨r²⟩ and a finite kinetic energy T_p = ½∫|∇φ_p|² d³r.

A pair ket is the plain product |kl⟩ = φ_k(r₁)φ_l(r₂), with no antisymmetrization, and ‖ψ‖ is the norm of a square-integrable two-electron function. Let P project on the orbital basis, O on its occupied part and U = P − O on its virtual part. A subscript names the electron on which a projector acts. I number the three ansätze as follows, writing Q₁₂ for any one of them:

Q⁽¹⁾ = (1 − P₁)(1 − P₂),
Q⁽²⁾ = (1 − O₁)(1 − O₂),
Q⁽³⁾ = (1 − O₁)(1 − O₂)(1 − U₁U₂).   (1)

The projectors O, U and 1 − P are mutually orthogonal and add up to 1. Their nine two-electron products are therefore mutually orthogonal projectors too. Inserting 1 − O = U + (1 − P) and P = O + U gives

Q⁽³⁾ = Q⁽¹⁾ + U₁(1 − P₂) + (1 − P₁)U₂,
Q⁽²⁾ = Q⁽³⁾ + U₁U₂,
1 − P₁P₂ = Q⁽³⁾ + O₁(1 − P₂) + (1 − P₁)O₂.   (2)

Each Q₁₂ is a sum of some of the nine products, so it is Hermitian and idempotent. Adding an orthogonal component cannot lower a norm, so for every ψ

‖Q⁽¹⁾ψ‖ ≤ ‖Q⁽³⁾ψ‖ ≤ ‖(1 − P₁P₂)ψ‖.   (3)

The intermediates arise from the second-order Hylleraas functional of the pair ij. With the Fock operator F and canonical orbital energies ε, it reads

J[χ] = ⟨χ|F₁ + F₂ − ε_i − ε_j|χ⟩ + 2⟨χ|r₁₂⁻¹|ij⟩.

I insert the geminal function χ = Σ τ_kl Q₁₂ f|kl⟩ with real amplitudes τ_kl. The linear term becomes 2Σ τ_kl V(kl,ij). Since Q₁₂² = Q₁₂, the overlap ⟨χ|χ⟩ that multiplies −(ε_i + ε_j) becomes Σ τ_kl X(kl,mn) τ_mn. Here

V(kl,ij) = ⟨kl|f Q₁₂ r₁₂⁻¹|ij⟩,
X(kl,mn) = ⟨kl|f Q₁₂ f|mn⟩.   (4)

The Fock operator does not enter (4), so these definitions apply to any orthonormal orbitals that meet my premises.

2. The integrals exist

Before splitting (4) into parts, I check that each part is finite. From r₁₂² ≤ 2r₁² + 2r₂² I get

‖r₁₂|kl⟩‖² ≤ 2⟨k|r²|k⟩ + 2⟨l|r²|l⟩.

For the Coulomb factor I use Hardy's inequality. It states that ∫φ²/|r − r′|² d³r ≤ 4∫|∇φ|² d³r for any fixed point r′, provided φ and its gradient are square-integrable. I apply it to electron 1 with r′ = r₂ and then integrate over the normalized density of electron 2:

‖r₁₂⁻¹|ij⟩‖² ≤ 8T_i.   (5)

Thus r₁₂|kl⟩ and r₁₂⁻¹|ij⟩ are square-integrable. By the Cauchy–Schwarz inequality, every matrix element of a projector between such functions is finite.

3. The leading terms

I write Q₁₂ = 1 − (1 − Q₁₂) in (4). In V the unit operator leaves the product r₁₂ r₁₂⁻¹, which equals 1 everywhere outside the set r₁ = r₂ of measure zero. The integral then factorizes into two overlaps, ⟨k|i⟩⟨l|j⟩, and orthonormality gives

V(kl,ij) = δ_ki δ_lj − ⟨kl|r₁₂ (1 − Q₁₂) r₁₂⁻¹|ij⟩.   (6)

In X the unit operator leaves r₁₂² = (r₁ − r₂)·(r₁ − r₂). Expanding the scalar product gives

X(kl,mn) = ⟨kl|r₁² + r₂² − 2 r₁·r₂|mn⟩ − ⟨kl|r₁₂ (1 − Q₁₂) r₁₂|mn⟩.   (7)

Each term of this polynomial is a function of electron 1 times a function of electron 2, with r₁·r₂ = x₁x₂ + y₁y₂ + z₁z₂. Each integral therefore factorizes:

⟨kl|r₁₂²|mn⟩ = ⟨k|r²|m⟩ δ_ln + δ_km ⟨l|r²|n⟩ − 2⟨k|r|m⟩·⟨l|r|n⟩.   (8)

The leading terms are thus made of one-electron integrals: overlaps for V, and overlaps, dipole vectors and second moments for X. The sum (8) is independent of the origin because r₁₂ is.

Both r₁₂ and Q₁₂ commute with the exchange of the electrons. Between normalized combinations of the form (|kl⟩ ± |lk⟩)/√2, with k ≠ l and i ≠ j, the intermediate is consequently V(kl,ij) ± V(kl,ji). The same rule holds for X.

4. The subtracted terms

Multiplying out (1), with the second line of (2) for ansatz 3, I find

1 − Q⁽¹⁾ = P₁ + P₂ − P₁P₂,
1 − Q⁽²⁾ = O₁ + O₂ − O₁O₂,
1 − Q⁽³⁾ = O₁ + O₂ − O₁O₂ + U₁U₂.   (9)

Let g stand for r₁₂⁻¹ in V and for r₁₂ in X. Since P₁P₂ = Σ_pq |pq⟩⟨pq|, a double projector yields products of two-electron integrals:

⟨kl|r₁₂ P₁P₂ g|mn⟩ = Σ_pq ⟨kl|r₁₂|pq⟩⟨pq|g|mn⟩.   (10)

A single projector P₁ has the kernel Σ_p φ_p(r₁)φ_p(r₃) and leaves the coordinate of electron 2 untouched. It yields three-electron integrals:

⟨kl|r₁₂ P₁ g|mn⟩ = Σ_p ∫∫∫ φ_k(r₁)φ_p(r₁) r₁₂ φ_l(r₂)φ_n(r₂) g(r₂₃) φ_p(r₃)φ_m(r₃) d³r₁ d³r₂ d³r₃.   (11)

For P₂ I interchange k with l and m with n. For O or U I restrict the sums to occupied or virtual orbitals. Equations (6) to (11) then specify V and X for all three ansätze.

5. The limit of a complete basis

I take a nested sequence of bases that becomes complete, meaning that Pφ tends to φ in norm for every square-integrable φ. The occupied orbitals and the orbitals k, l, m, n are held fixed and belong to every basis of the sequence.

For a product function, P₁P₂ φφ′ = (Pφ)(Pφ′) tends to φφ′, and the same follows for a finite sum of products. Such sums are dense in the two-electron space. Given ψ and η > 0, I can therefore choose a finite sum ψ′ with ‖ψ − ψ′‖ < η. A projector does not increase a norm, so

‖(1 − P₁P₂)ψ‖ ≤ η + ‖(1 − P₁P₂)ψ′‖.

The last term tends to zero and η is arbitrary. Hence ‖(1 − P₁P₂)ψ‖ tends to zero for every ψ.

A diagonal element of X is a squared norm. For ansätze 1 and 3, (3) gives

0 ≤ X(kl,kl) = ‖Q₁₂ r₁₂|kl⟩‖² ≤ ‖(1 − P₁P₂) r₁₂|kl⟩‖² → 0.   (12)

The Cauchy–Schwarz inequality, together with (5), bounds all the other elements by the diagonal ones:

X(kl,mn)² ≤ X(kl,kl) X(mn,mn),
V(kl,ij)² ≤ 8T_i X(kl,kl).   (13)

It follows that

V(kl,ij) → 0 and X(kl,mn) → 0 for ansätze 1 and 3.   (14)

In these two ansätze the subtracted terms of (6) and (7) converge to the one-electron leading terms and cancel them. In ansatz 2 the projector contains no virtual orbital, so V and X keep the same values along the whole sequence.

6. Two electrons in one Gaussian

As a model of H⁻ I put both electrons, in a singlet, into the orbital

φ(r) = (2α/π)^(3/4) exp(−αr²).

There is one V and one X, with all labels equal to φ. Here ⟨r²⟩ = 3/(4α) and the dipole integral vanishes by parity. The leading terms are therefore 1 for V and 3/(2α) for X.

To follow the limit (14) I need virtual orbitals. The function φ is the ground state of an isotropic oscillator of frequency 2α, whose eigenfunctions form a complete set. I keep φ as the occupied orbital and let P project on all oscillator states with at most N quanta. The case N = 0 is the single Gaussian by itself.

The orthogonal transformation r_± = (r₁ ± r₂)/√2 turns the two oscillators into two others of the same frequency. In the state |φφ⟩ the variable s = αr₁₂² has the normalized distribution s^(1/2) exp(−s)/Γ(3/2). The spherically symmetric states with 2ν quanta in r₋ and none in r₊ are

|ν⟩ = [ν!/(3/2)_ν]^(1/2) L_ν(s) |φφ⟩,   ν = 0, 1, 2, …

Here L_ν is the associated Laguerre polynomial of order ½, and (x)_ν = x(x + 1)…(x + ν − 1), with (x)₀ = 1. By the completeness of the Laguerre polynomials, these states suffice to expand r₁₂|φφ⟩ and r₁₂⁻¹|φφ⟩.

I insert Rodrigues' formula for L_ν and integrate by parts ν times. The boundary terms vanish for λ > −3/2, and the average over s is

⟨s^λ L_ν(s)⟩ = [Γ(λ + 3/2)/Γ(3/2)] (−λ)_ν/ν!.

Setting λ = ½ and λ = −½ gives the expansion coefficients

c_ν = ⟨ν|r₁₂|φφ⟩ = 2(πα)^(−1/2) (−½)_ν/[ν!(3/2)_ν]^(1/2),
d_ν = ⟨ν|r₁₂⁻¹|φφ⟩ = 2(α/π)^(1/2) (½)_ν/[ν!(3/2)_ν]^(1/2).

With C denoting a binomial coefficient, I define γ_ν = (½)_ν/ν! = C(2ν,ν)/4^ν. The relations (3/2)_ν = (2ν + 1)(½)_ν and (−½)_ν = (½)_ν/(1 − 2ν) then give

c_ν d_ν = (4/π) γ_ν/(1 − 4ν²),
c_ν² = [4/(πα)] γ_ν/[(2ν − 1)²(2ν + 1)].   (15)

Next I need Q₁₂ in these states. Each Q₁₂ is a function of the numbers of quanta M₁ and M₂ of the two electrons. It commutes with M₁ + M₂ and so cannot connect different ν. Its diagonal element w_ν = ⟨ν|Q₁₂|ν⟩ follows from the distribution of M₁ in |ν⟩.

Let A₁† and A₂† be the vector creation operators of the electrons, and A_±† = (A₁† ± A₂†)/√2. The state |ν⟩ is a homogeneous polynomial of degree 2ν in A₋† acting on |φφ⟩. The operator t^M₁ multiplies each A₁† by t, so it replaces A₋† by ½(t + 1)A₋† + ½(t − 1)A₊†. Terms containing A₊† are orthogonal to |ν⟩, which leaves

⟨ν|t^M₁|ν⟩ = [(1 + t)/2]^(2ν).

Reading off the coefficient of t^μ, I find the probability that electron 1 has μ quanta and electron 2 has 2ν − μ:

β(ν,μ) = C(2ν,μ)/4^ν.   (16)

The weight w_ν is the sum of β over the values of μ that Q₁₂ retains. Ansatz 1 retains those with both μ and 2ν − μ above N. Ansatz 2 retains those with both at least 1. Ansatz 3 removes from the latter set those with both at most N. Equations (6) and (7) become

V = Σ_ν c_ν d_ν w_ν = 1 − Σ_ν c_ν d_ν (1 − w_ν),
X = Σ_ν c_ν² w_ν = 3/(2α) − Σ_ν c_ν² (1 − w_ν).   (17)

In every ansatz w₀ = 0, and c_ν d_ν is negative for ν ≥ 1. Thus V is negative and X positive. No weight grows with N, and by (2) the weights do not decrease in the order ansatz 1, 3, 2. The magnitudes of V and X inherit both properties.

7. Closed forms for the single orbital

For ansatz 2, 1 − w_ν = 2/4^ν − δ_ν0. To sum (17) I start from the binomial series Σ γ_ν y^(2ν) = (1 − y²)^(−1/2), valid for |y| < 1. It implies

Σ γ_ν y^(2ν)/(2ν + 1) = (arcsin y)/y,
Σ γ_ν y^(2ν)/(2ν − 1) = −√(1 − y²),
Σ γ_ν y^(2ν)/(2ν − 1)² = √(1 − y²) + y arcsin y.

To verify these I use the operators y d/dy ± 1, which multiply y^(2ν) by the nonzero number 2ν ± 1. The upper sign turns the first right-hand side into (1 − y²)^(−1/2). The lower sign turns the second into (1 − y²)^(−1/2) and the third into the second. This fixes every coefficient.

The denominators of (15) have the partial fractions

1/(1 − 4ν²) = ½[1/(2ν + 1) − 1/(2ν − 1)],
1/[(2ν − 1)²(2ν + 1)] = ¼[1/(2ν + 1) − 1/(2ν − 1)] + ½/(2ν − 1)².

Hence Σ c_ν d_ν y^(2ν) = (4/π)S(y) and Σ c_ν² y^(2ν) = [4/(πα)]K(y), where

S(y) = ½[√(1 − y²) + (arcsin y)/y],
K(y) = ¾√(1 − y²) + (1 + 2y²)(arcsin y)/(4y).   (18)

Since γ_ν ≤ 1, both series converge uniformly up to y = 1. There S = π/4 and K = 3π/8, which reproduces the leading terms 1 and 3/(2α) by a second route.

Each single projector in (9) corresponds to y = ½, where S = √3/4 + π/6 and K = (3√3 + π)/8. The double projector corresponds to y = 0, where S = K = 1. Therefore

V⁽²⁾ = 1 − 2(√3/π + 2/3) + 4/π = (4 − 2√3)/π − 1/3,
αX⁽²⁾ = 3/2 − 2[3√3/(2π) + 1/2] + 4/π = 1/2 − (3√3 − 4)/π.   (19)

Neither vanishes, so (14) does not extend to ansatz 2. At N = 0 we have P = O and U = 0, and (19) holds for all three ansätze.

8. Numbers for H⁻

I fix α by minimizing the energy of the model for a point nucleus of charge Z at rest. Each electron has the kinetic energy ½(2α)²⟨r²⟩ = 3α/2 and ⟨1/|r|⟩ = 2√(2α/π). The repulsion is d₀ = 2√(α/π). Thus

E(α) = 3α − 4Z√(2α/π) + 2√(α/π).

This is a quadratic in √α with its minimum at α = (2√2 Z − 1)²/(9π). For Z = 1 the exponent is α = 0.1182 bohr⁻². Written as leading term, two single-projector terms and double-projector term, (19) gives

V = 1 − 2 × 1.2180 + 1.2732 = −0.163,
X = (12.686 − 2 × 11.223 + 10.768) bohr² = 1.01 bohr².

For larger bases I use (15) to (17) at the same α. In ansatz 1, 1 − w_ν equals 1 for ν ≤ N, because both electrons cannot then lie outside the basis. For ν > N they cannot both lie inside, and 1 − w_ν is twice the sum of β(ν,μ) over μ = 0, …, N. I stop this series after ν = 40; continuing to 50 changes the N = 8 entries by less than one part in a million. In ansatz 3, I subtract from V⁽²⁾ and X⁽²⁾ the finite sums of c_ν d_ν β and c_ν² β over the terms with both μ and 2ν − μ between 1 and N. V is dimensionless and X is in bohr².

N     V, ansatz 1     V, ansatz 3     X, ansatz 1     X, ansatz 3
0     −0.163     −0.163     1.01     1.01
1     −0.0382     −0.0566     0.0623     0.111
2     −0.0193     −0.0447     0.0178     0.0776
4     −0.00879     −0.0184     0.00439     0.0158
8     −0.00369     −0.00651     9.80 × 10⁻⁴     0.00259

Ansatz 2 stays at the values of the first row for every N. At N = 8 the ansatz 3 values of V and X in this model have fallen to 4.0 % and 0.26 % of those values, and the ansatz 1 values are smaller still in magnitude, while the leading terms remain 1 and 12.686 bohr² throughout.